# Intrinsic anomalous Hall Lorenz ratio of a massive Dirac cone: a numerical check

```python
"""Intrinsic anomalous Hall Lorenz ratio of one massive 2D Dirac cone.

H = v (kx sx + ky sy) + m sz, gap = 2m, chemical potential at midgap.
With a = m/kT the results under test are
  sigma_xy/sigma_0 = S(a) = a * integral_a^inf tanh(x/2)/x^2 dx
  kappa_xy/kappa_0 = K(a) = 1-(6/pi^2)[a ln(1+e^-a) - 2 Li2(-e^-a)]
  L/L0 = K/S, which tends to 1 at low T and falls strictly with T.
sigma_0 = e^2/2h and kappa_0 = L0 T sigma_0 are magnitudes.
Tests use hbar = v = m = k_B = 1; the example uses meV and K.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad, cumulative_trapezoid
from scipy.optimize import brentq
from scipy.special import expit, spence, exp1

SX = np.array([[0, 1], [1, 0]], complex)
SY = np.array([[0, -1j], [1j, 0]])
SZ = np.diag([1.0 + 0j, -1.0])
ID = np.eye(2)


def sigma_ratio(a):
    """S(a), integrated in ln x; tanh is 1 beyond x = top."""
    top = max(40.0, 2 * a)
    val = quad(lambda u: np.tanh(np.exp(u) / 2) * np.exp(-u),
               np.log(a), np.log(top), epsabs=1e-13, epsrel=1e-12,
               limit=300)[0]
    return a * (val + 1 / top)


def kappa_ratio(a):
    """K(a); spence(1-z) is the dilogarithm Li2(z)."""
    z = np.exp(-a)
    return 1 - 6 / np.pi**2 * (a * np.log1p(z) - 2 * spence(1 + z))


def lorenz(t):
    """L/L0 at t = kT/gap."""
    a = 1 / (2 * t)
    return kappa_ratio(a) / sigma_ratio(a)


def clean_flux(energy, m):
    return min(1.0, m / max(abs(energy), 1e-300))


def disorder_flux(energy, m):
    """Weak scalar white-noise disorder, ladder diagrams only.

    Crossed diagrams enter at the same order and are left out. The rise
    of L/L0 above 1 that this flux gives is an artefact of that omission.
    """
    e = abs(energy)
    if e <= m:
        return 1.0
    q2 = e * e - m * m
    return 8 * m * e * (q2 + 2 * m * m) / (q2 + 4 * m * m)**2


def partner_flux(energy, m):
    """Cone plus a constant half quantum of the same sign."""
    return 0.5 * (1 + clean_flux(energy, m))


def moments(flux, m, temp, mu=0.0):
    """Integrals of x^p (-df/dx) flux(mu + x temp), p = 0, 1, 2."""
    cuts = np.clip([-45, (-m - mu) / temp, 0, (m - mu) / temp, 45],
                   -45, 45)
    cuts = np.unique(cuts)
    out = []
    for p in range(3):
        def integrand(x):
            return (x**p * expit(x) * expit(-x)
                    * flux(mu + x * temp, m))
        out.append(sum(quad(integrand, lo, hi, limit=200,
                            epsabs=1e-12)[0]
                       for lo, hi in zip(cuts[:-1], cuts[1:])))
    return np.array(out)


def lorenz_from(mom):
    return 3 / np.pi**2 * mom[2] / mom[0]


# --- Test: currents of a Dirac strip in a slowly varying potential ---
# The difference between two temperatures removes the deep Dirac sea.
MU, T_LOW, T_HIGH, V0 = 0.5, 0.3, 0.4, 0.3


def weights_number_heat(energy):
    x = energy - MU
    df = expit(-x / T_HIGH) - expit(-x / T_LOW)
    return np.array([df, x * df])


def strip_currents(q, cutoff=7.0, step=0.2):
    """x currents through half a period of V = V0 cos(q y)."""
    nmax = int(round(cutoff / q))
    idx = np.arange(-nmax, nmax + 1)
    diff = idx[None, :] - idx[:, None]
    safe = np.where(diff == 0, 1, diff)
    window = np.where(diff == 0, 0.5,
                      ((-1.0)**np.abs(diff) - 1) / (2j * np.pi * safe))
    current_op = np.kron(window, SX)
    potential = V0 / 2 * (np.abs(diff) == 1)
    base = (np.kron(np.diag(q * idx), SY) + np.kron(potential, ID)
            + np.kron(np.eye(len(idx)), SZ))
    kx_op = np.kron(np.eye(len(idx)), SX)
    total = np.zeros(2)
    nk = int(round(cutoff / step))
    for kx in step * np.arange(-nk, nk + 1):
        en, vec = np.linalg.eigh(base + kx * kx_op)
        cur = np.sum(vec.conj() * (current_op @ vec), axis=0).real
        total += weights_number_heat(en) @ cur
    return total * step / (2 * np.pi)


def packet_currents():
    """Anomalous-drift part and internal-circulation part."""
    xk, wk = np.polynomial.legendre.leggauss(300)
    k, wk = 7 * (xk + 1), 7 * wk
    xv, wv = np.polynomial.legendre.leggauss(24)
    eps = np.sqrt(1 + k * k)
    drift, circulation = np.zeros(2), np.zeros(2)
    for band in (1, -1):
        en = band * eps
        curvature = -band / (2 * eps**3)
        moment = 1 / (2 * eps**2)
        # V runs from +V0 to -V0 over the half period
        v_int = -V0 * np.einsum(
            'pkv,v->pk',
            weights_number_heat(en[:, None] + V0 * xv[None, :]), wv)
        ends = weights_number_heat(en - V0) - weights_number_heat(en + V0)
        measure = wk * k / (2 * np.pi)
        drift += v_int @ (measure * curvature)
        circulation += ends @ (measure * moment)
    return drift, circulation


drift, circulation = packet_currents()
err_coarse = np.abs(strip_currents(0.2) - drift - circulation)
err_fine = np.abs(strip_currents(0.1) - drift - circulation)
strip_error = err_fine / np.abs(drift)
strip_scaling = err_coarse / err_fine
# Next gradient order is q^2: the error must fall about fourfold.
assert np.all(strip_error < 0.05), strip_error
assert np.all((strip_scaling > 3) & (strip_scaling < 5)), strip_scaling

# --- Test: thermal formulas from numerical Berry curvature ---
xu, wu = np.polynomial.legendre.leggauss(400)
u, wu = (xu + 1) / 2, wu / 2
k_nodes, k_weights = u / (1 - u), wu / (1 - u)**2
energies, states = np.linalg.eigh(k_nodes[:, None, None] * SX + SZ)
vx = states.conj().transpose(0, 2, 1) @ SX @ states
vy = states.conj().transpose(0, 2, 1) @ SY @ states
gap2 = (energies[:, 1] - energies[:, 0])**2
omega = np.stack([-2 * np.imag(vx[:, 0, 1] * vy[:, 1, 0]) / gap2,
                  -2 * np.imag(vx[:, 1, 0] * vy[:, 0, 1]) / gap2], 1)
flux_measure = omega * (k_weights * k_nodes / (2 * np.pi))[:, None]
direct_error = 0.0
for temp in (0.15, 0.4, 1.5):
    sig = 4 * np.pi * np.sum(flux_measure * expit(-energies / temp))
    grid = np.linspace(-45 * temp, 45 * temp, 40001)
    d = 1e-3 * temp
    dfdt = (expit(-grid / (temp + d)) - expit(-grid / (temp - d))) / (2*d)
    run = cumulative_trapezoid(grid * dfdt, grid, initial=0)
    heat = np.interp(energies, grid, run[-1] - run)
    kap = (4 * np.pi * np.sum(flux_measure * heat)
           / (np.pi**2 * temp / 3))
    direct_error = max(direct_error, abs(sig - sigma_ratio(1 / temp)),
                       abs(kap - kappa_ratio(1 / temp)))
assert direct_error < 1e-4, direct_error

# --- Test: energy-integral form agrees with the closed forms ---
for t in (0.05, 0.3, 2.0):
    assert abs(lorenz_from(moments(clean_flux, 1.0, 2 * t))
               - lorenz(t)) < 1e-8

# --- Tests: strict fall and both limits ---
curve = np.array([lorenz(t) for t in np.geomspace(0.03, 100, 200)])
assert np.all(np.diff(curve) < 0) and curve[0] < 1
a_low = 12.0
drop_exact = 1 - lorenz(1 / (2 * a_low))
drop_formula = (6 / np.pi**2 * (a_low + 2) * np.exp(-a_low)
                - 2 * (np.exp(-a_low) - a_low * exp1(a_low)))
assert abs(drop_exact / drop_formula - 1) < 1e-3
c_high = float(-mp.log(2) / 3 - 3 * mp.zeta(-1, derivative=1)
               - mp.euler / 4)


def lorenz_high(t):
    return 12 * np.log(2) / np.pi**2 / (np.log(2 * t) + 1 + 4 * c_high)


assert abs(lorenz_high(500.0) / lorenz(500.0) - 1) < 1e-5


# --- Test: disorder ladder from matrix Green functions ---
def bubble(energy, s0, sz):
    """2x2 map of (sx, sy) under the k integral of G_R X G_A."""
    p, r = energy + 1j * s0, 1 - 1j * sz
    pole = p * p - r * r
    xg, wg = np.polynomial.legendre.leggauss(200)
    lo, hi = -np.arctan(pole.real / pole.imag), np.pi / 2
    th = lo + (hi - lo) * (xg + 1) / 2
    k2 = pole.real + pole.imag * np.tan(th)
    wt = wg * (hi - lo) / 2 * pole.imag / np.cos(th)**2 / (4 * np.pi)
    res = np.zeros((2, 2))
    for phi in np.arange(4) * np.pi / 2 + 0.3:
        k = np.sqrt(np.maximum(k2, 0))[:, None, None]
        inv = (p * ID - r * SZ
               - k * (np.cos(phi) * SX + np.sin(phi) * SY))
        gr = np.linalg.inv(inv)
        ga = gr.conj().transpose(0, 2, 1)
        for j, sj in enumerate((SX, SY)):
            prod = np.einsum('n,nab->ab', wt / 4, gr @ sj @ ga)
            for i, si in enumerate((SX, SY)):
                res[i, j] += 0.5 * np.trace(si @ prod).real
    return res


ladder_error = 0.0
g = 1e-4
for energy in (1.3, 2.0, 4.0):
    # scalar broadening alone must return the intrinsic flux
    bare = 4 * bubble(energy, g * energy, 0.0)[1, 0]
    assert abs(bare * energy - 1) < 5e-3
    pb = bubble(energy, g * energy, g)
    full = 4 * (pb @ np.linalg.inv(np.eye(2) - 4 * g * pb))[1, 0]
    ladder_error = max(ladder_error,
                       abs(full / disorder_flux(energy, 1.0) - 1))
assert ladder_error < 5e-3, ladder_error
assert lorenz_from(moments(disorder_flux, 1.0, 0.2)) > 1

# --- Worked example ---
e, h, kb = const.e, const.h, const.k
L0 = np.pi**2 / 3 * (kb / e)**2
sigma0 = e * e / (2 * h)
print("Universal curve, all columns dimensionless")
print("kT/gap  sigma/sigma0  kappa/kappa0  L/L0    L/L0, disorder ladder only")
for t in (0.02, 0.05, 0.1, 0.15, 0.2, 0.3, 0.5, 1.0, 2.0, 5.0):
    a = 1 / (2 * t)
    ld = lorenz_from(moments(disorder_flux, 1.0, 2 * t))
    print(f"{t:5.2f}   {sigma_ratio(a):.5f}       {kappa_ratio(a):.5f}"
          f"       {lorenz(t):.5f} {ld:.5f}")
for drop in (0.01, 0.1, 0.5):
    tc = brentq(lambda t: lorenz(t) - 1 + drop, 0.03, 20)
    print(f"kT/gap where L/L0 has fallen by {100*drop:.0f}%: {tc:.4f}")
print(f"High-T constant C: {c_high:.5f}")
print(f"High-T formula for L/L0 at kT/gap = 5: {lorenz_high(5.0):.5f}")

gap, temp_k, offset = 20.0, 25.0, 5.0
kt = kb * temp_k / e * 1e3
half = gap / 2
a = half / kt
sig = sigma0 * sigma_ratio(a)
kap = L0 * temp_k * sigma0 * kappa_ratio(a)
print(f"Example: gap {gap:.0f} meV (rough), T {temp_k:.0f} K")
print(f"kT: {kt:.4f} meV;  kT/gap: {kt/gap:.4f};  a: {a:.4f}")
print(f"sigma0 = e^2/2h: {sigma0*1e6:.4f} uS")
print(f"|sigma_xy|: {sig*1e6:.4f} uS")
print(f"kappa0 = L0 T sigma0: {L0*temp_k*sigma0*1e12:.4f} pW/K")
print(f"|kappa_xy|: {kap*1e12:.4f} pW/K")
print(f"L0: {L0:.5e} W Ohm/K^2")
print(f"L: {kap/(sig*temp_k):.5e} W Ohm/K^2")
print(f"L/L0: {lorenz(kt/gap):.5f}")
print(f"Loss of sigma: {100*(1-sigma_ratio(a)):.3f} %")
print(f"Loss of kappa: {100*(1-kappa_ratio(a)):.3f} %")

print("Neglected effects at the example's gap and temperature")
mom = moments(clean_flux, half, kt, offset)
open_circuit = 3 / np.pi**2 * (mom[2] - mom[1]**2 / mom[0]) / mom[0]
print(f"L/L0, mu {offset:.0f} meV off midgap: {lorenz_from(mom):.5f}")
print(f"  same, open circuit with sigma_xx = 0: {open_circuit:.5f}")
print(f"L/L0, gap halved to {gap/2:.0f} meV: {lorenz(2*kt/gap):.5f}")
lp = lorenz_from(moments(partner_flux, half, kt))
print(f"L/L0, constant half quantum added: {lp:.5f}")
lp_hot = lorenz_from(moments(partner_flux, 1.0, 10.0))
print(f"  same at kT/gap = 5: {lp_hot:.5f}")
ld = lorenz_from(moments(disorder_flux, half, kt))
print(f"L/L0, disorder ladder without same-order crossed terms: {ld:.5f}")
film_nm, lattice_k = 10.0, 1.0
sheet = film_nm * 1e-9 * lattice_k
print(f"Lattice: film {film_nm:.0f} nm, {lattice_k:.0f} W/(m K), rough")
print(f"Lattice sheet heat conductance: {sheet*1e12:.0f} pW/K")
print(f"Thermal Hall ratio kappa_xy/lattice: {kap/sheet:.2e}")

print("Checks (dimensionless)")
print(f"Strip error/drift, number and heat: {strip_error[0]:.1e}, "
      f"{strip_error[1]:.1e}")
print(f"Error ratio on halving q: {strip_scaling[0]:.2f}, "
      f"{strip_scaling[1]:.2f}")
print(f"Largest error against Berry-curvature sums: {direct_error:.1e}")
print(f"Largest relative error of ladder formula: {ladder_error:.1e}")
print("success")
```

Output:

```
Universal curve, all columns dimensionless
kT/gap  sigma/sigma0  kappa/kappa0  L/L0    L/L0, disorder ladder only
 0.02   1.00000       1.00000       1.00000 1.00000
 0.05   0.99999       0.99967       0.99968 1.00036
 0.10   0.99801       0.97141       0.97334 1.03170
 0.15   0.98611       0.88598       0.89846 1.11892
 0.20   0.96229       0.78228       0.81293 1.20280
 0.30   0.89581       0.60508       0.67546 1.26722
 0.50   0.76168       0.39781       0.52229 1.17181
 1.00   0.54677       0.20758       0.37965 0.87899
 2.00   0.35907       0.10495       0.29229 0.61999
 5.00   0.18933       0.04211       0.22243 0.40612
kT/gap where L/L0 has fallen by 1%: 0.0813
kT/gap where L/L0 has fallen by 10%: 0.1491
kT/gap where L/L0 has fallen by 50%: 0.5463
High-T constant C: 0.12091
High-T formula for L/L0 at kT/gap = 5: 0.22259
Example: gap 20 meV (rough), T 25 K
kT: 2.1543 meV;  kT/gap: 0.1077;  a: 4.6418
sigma0 = e^2/2h: 19.3702 uS
|sigma_xy|: 19.3121 uS
kappa0 = L0 T sigma0: 11.8304 pW/K
|kappa_xy|: 11.3718 pW/K
L0: 2.44300e-08 W Ohm/K^2
L: 2.35536e-08 W Ohm/K^2
L/L0: 0.96413
Loss of sigma: 0.300 %
Loss of kappa: 3.877 %
Neglected effects at the example's gap and temperature
L/L0, mu 5 meV off midgap: 0.92805
  same, open circuit with sigma_xx = 0: 0.92697
L/L0, gap halved to 10 meV: 0.78821
L/L0, constant half quantum added: 0.98209
  same at kT/gap = 5: 0.87622
L/L0, disorder ladder without same-order crossed terms: 1.04275
Lattice: film 10 nm, 1 W/(m K), rough
Lattice sheet heat conductance: 10000 pW/K
Thermal Hall ratio kappa_xy/lattice: 1.14e-03
Checks (dimensionless)
Strip error/drift, number and heat: 1.5e-03, 4.5e-03
Error ratio on halving q: 4.00, 4.05
Largest error against Berry-curvature sums: 1.4e-07
Largest relative error of ladder formula: 3.2e-04
success
```
